# Near-threshold avalanche growth rate in a uniform layer, and Read's approximation: test program

```python
"""
Avalanche growth in a uniform layer with equal ionization coefficients and speeds.
Result under test: near threshold the leading mode exp(s t) has
    s = 3 (alpha W - 1) v / W,
while taking n + p as uniform in x (Read) gives 2 (alpha W - 1) v / W.
Symbols: n, p    electron and hole densities (electrons drift to +x, holes to -x)
         W, v    layer width and carrier speed
         alpha   pairs created per carrier and unit length
         gain    alpha W;   excess = alpha W - 1
         phi     k W, where the leading mode is n = sin(k x), p = sin(k (W - x))
Scaled units: length W, time W/v, so that a scaled rate is s W / v.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq

# ---------- spectral grid on 0..1, derivative matrix, quadrature weights ----------
ORDER = 40
M = ORDER + 1
j = np.arange(M)
x = (1 - np.cos(np.pi * j / ORDER)) / 2
c = np.ones(M)
c[0] = c[-1] = 2
c = c * (-1.0) ** j
D1 = np.outer(c, 1 / c) / (x[:, None] - x[None, :] + np.eye(M))
D1 = D1 - np.diag(D1.sum(axis=1))
first_moment = np.zeros(M)
first_moment[0] = 1
weights = np.linalg.solve(
    np.polynomial.legendre.legvander(2 * x - 1, ORDER).T, first_moment)


def full_operator(gain, diffusion=0.0):
    """Right-hand side of the transport equations, no contact conditions."""
    one = np.eye(M)
    spread = diffusion * (D1 @ D1)
    return np.block([[-D1 + spread + gain * one, gain * one],
                     [gain * one, D1 + spread + gain * one]])


def reduced_operator(gain, diffusion=0.0):
    """Impose n(0)=p(1)=0; with diffusion also zero slope at the exits."""
    edge = [0, 2 * M - 1]
    rows = np.zeros((2, 2 * M))
    rows[0, 0] = rows[1, -1] = 1
    if diffusion > 0:
        edge += [M - 1, M]
        slopes = np.zeros((2, 2 * M))
        slopes[0, :M] = D1[-1]
        slopes[1, M:] = D1[0]
        rows = np.vstack([rows, slopes])
    inner = np.setdiff1d(np.arange(2 * M), edge)
    lift = np.zeros((2 * M, len(inner)))
    lift[inner, np.arange(len(inner))] = 1
    lift[edge] = -np.linalg.solve(rows[:, edge], rows[:, inner])
    return full_operator(gain, diffusion)[inner] @ lift, lift, inner


def spectrum(gain, diffusion=0.0):
    matrix, lift, _ = reduced_operator(gain, diffusion)
    values, vectors = np.linalg.eig(matrix)
    order = np.argsort(-values.real)
    return values[order], lift @ vectors[:, order[0]]


def derived_rate(gain):
    """Closed form: gain = phi/sin(phi), rate = phi tan(phi/2)."""
    if gain > 1:
        phi = brentq(lambda f: f - gain * np.sin(f), 1e-6, np.pi, xtol=1e-14)
        return phi * np.tan(phi / 2), phi
    psi = brentq(lambda f: f - gain * np.sinh(f), 1e-6, 50, xtol=1e-14)
    return -psi * np.tanh(psi / 2), 1j * psi


# ---------- closed form against diagonalization, below and above threshold ----------
for gain in (0.6, 0.95, 1.05, 1.5, 3.0):
    values, vector = spectrum(gain)
    rate, phi = derived_rate(gain)
    assert abs(values[0] - rate) < 1e-7
    assert values[1].real < rate - 0.5
    shape = np.concatenate([np.sin(phi * x), np.sin(phi * (1 - x))])
    overlap = abs(np.vdot(shape, vector))
    overlap /= np.linalg.norm(shape) * np.linalg.norm(vector)
    assert abs(overlap - 1) < 1e-8

# ---------- threshold slope and next coefficient from the numerical spectrum ----------
step = 0.01
ratio_up = spectrum(1 + step)[0][0].real / step
ratio_down = spectrum(1 - step)[0][0].real / (-step)
slope_numeric = (ratio_up + ratio_down) / 2
curvature_numeric = (ratio_up - ratio_down) / (2 * step)
assert abs(slope_numeric - 3) < 1e-3
assert abs(curvature_numeric + 0.6) < 1e-3


def edge_over_mean(vector):
    total = (vector[:M] + vector[M:]).real
    return (total[0] + total[-1]) / 2 / (weights @ total)


small = 1e-3
r_small = edge_over_mean(spectrum(1 + small)[1])
assert abs((1 - r_small) / small - 0.5) < 2e-3

# ---------- example inputs (rough typical values for InP) ----------
width_nm = 330.0
law_A_per_cm = 2.0e6
law_b_MVcm = 2.3
speed_cms = 7.0e6
overfield = 0.01
coefficient_ratio = 1.4      # hole over electron ionization coefficient
speed_ratio = 0.8            # hole over electron speed
diffusion_cm2s = 10.0
threshold_eV = 2.0           # energy gained before a carrier can ionize
permittivity_rel = 12.5
gap_eV = 1.3
reduced_mass = 0.05          # in electron masses
breakdown_per_K = 5e-4       # relative rise of breakdown field per kelvin

width_cm = width_nm * 1e-7
field_b = law_b_MVcm / np.log(law_A_per_cm * width_cm)
field = field_b * (1 + overfield)
alpha = law_A_per_cm * np.exp(-law_b_MVcm / field)
gain = alpha * width_cm
excess = gain - 1
transit_ps = width_cm / speed_cms * 1e12
per_ns = 1e3 / transit_ps
rate, phi = derived_rate(gain)
values, vector = spectrum(gain)
assert abs(values[0] - rate) < 1e-7
r_edge = edge_over_mean(vector)
assert abs(2 * gain - 2 * r_edge - rate) < 1e-7

# next mode: antisymmetric family, complex phi
phi_next = complex(mp.findroot(lambda f: f + gain * mp.sin(f), mp.mpc(4.2, 2.25)))
next_rate = gain * (1 + np.cos(phi_next))
assert abs(next_rate.real - values[1].real) < 1e-6
assert abs(abs(next_rate.imag) - abs(values[1].imag)) < 1e-6

# ---------- threshold profile: plain count gives 2, weighted count gives 3 ----------
start = np.concatenate([x, 1 - x])
change = full_operator(gain) @ start
count = np.concatenate([weights, weights])
importance = count * np.concatenate([1 - x, x])
plain_rate = (count @ change) / (count @ start)
weighted_rate = (importance @ change) / (importance @ start)
assert abs(plain_rate / excess - 2) < 1e-7
assert abs(weighted_rate / excess - 3) < 1e-7

matrix, lift, inner = reduced_operator(gain)


def rate_after(transits):
    state = lift @ (expm(matrix * transits) @ start[inner])
    return 2 * gain - (state[M - 1] + state[M]) / (count @ state)


rate_3, rate_10 = rate_after(3.0), rate_after(10.0)
assert abs(rate_10 - rate) < 1e-4


# ---------- unequal coefficients and speeds: flux transfer matrix ----------
def closure(s, a_e, a_h, v_e=1.0, v_h=1.0):
    """Hole inflow at x=1 for unit hole outflow at x=0; zero for a mode."""
    return expm(np.array([[a_e - s / v_e, a_h],
                          [-a_e, -(a_h - s / v_h)]]))[1, 1]


def rate_unequal(ratio, v_h):
    a0 = brentq(lambda a: closure(0.0, a, ratio * a), 0.2, 3.0, xtol=1e-13)
    a1 = a0 * gain
    return brentq(lambda s: closure(s, a1, ratio * a1, 1.0, v_h), 0.0, 1.0)


assert abs(rate_unequal(1.0, 1.0) - rate) < 1e-7
rate_coeff = rate_unequal(coefficient_ratio, 1.0)
rate_speed = rate_unequal(1.0, speed_ratio)

# ---------- diffusion ----------
diffusion = diffusion_cm2s / (speed_cms * width_cm)
gain_diff = brentq(lambda g: spectrum(g, diffusion)[0][0].real, 0.6, 2.0)
rate_diff = spectrum(gain_diff * gain, diffusion)[0][0].real

# ---------- dead space: births of fresh carriers, summed over free paths ----------
CELLS = 300
h = 1 / CELLS
offset = np.arange(CELLS)
lag = offset[:, None] - offset[None, :]


def births_per_generation(a, dead, s):
    low = np.maximum(np.maximum((offset - 0.5) * h, 0), dead)
    high = np.maximum((offset + 0.5) * h, dead)
    prob = a * np.exp(a * dead) / (a + s)
    prob = prob * (np.exp(-(a + s) * low) - np.exp(-(a + s) * high))
    kernel = np.where(lag >= 0, prob[np.abs(lag)], 0.0)
    fresh = np.ones(CELLS)
    growth = 1.0
    for _ in range(150):
        ionized = kernel @ fresh
        new = 2 * ionized + ionized[::-1]
        growth = new.sum() / fresh.sum()
        fresh = new / new.sum()
    return growth


def rate_dead(a, dead):
    return brentq(lambda s: births_per_generation(a, dead, s) - 1, 0.0, 1.0,
                  xtol=1e-8)


assert abs(rate_dead(gain, 0.0) / rate - 1) < 0.01   # grid error of the cells
dead_nm = threshold_eV / (field_b * 0.1)
dead = dead_nm / width_nm
a_dead = brentq(lambda a: births_per_generation(a, dead, 0.0) - 1, 0.5, 5.0,
                xtol=1e-8)
rate_ds = rate_dead(a_dead * gain, dead / (1 + overfield))

# ---------- self-field of the carriers, tunnelling, warming ----------
eps = permittivity_rel * const.epsilon_0
v_si, w_si, f_si = speed_cms * 1e-2, width_nm * 1e-9, field * 1e8
excess_field = (field - field_b) * 1e8
j_swing = 4 * eps * v_si * excess_field / w_si
swing = quad(lambda y: j_swing / v_si * (1 - 2 * y), 0, 0.5)[0] * w_si / eps
assert abs(swing / excess_field - 1) < 1e-9

q, hbar = const.e, const.hbar
gap, mass = gap_eV * q, reduced_mass * const.m_e
exponent = np.pi * np.sqrt(mass) * gap ** 1.5 / (2 * q * hbar * f_si)
action = quad(lambda u: np.sqrt(max(1 - 4 * u * u, 0.0)), -0.5, 0.5)[0]
action *= 2 * np.sqrt(mass * gap) / hbar * gap / (q * f_si)
assert abs(action / exponent - 1) < 1e-6
j_tunnel = q ** 3 * f_si * (f_si * w_si) * np.sqrt(mass / gap)
j_tunnel *= np.exp(-exponent) / (2 * np.pi ** 3 * hbar ** 2)
warming = overfield / breakdown_per_K

# ---------- output ----------
print(f"Numerical slope of sW/v at threshold: {slope_numeric:.4f}")
print(f"Numerical second-order coefficient: {curvature_numeric:.4f}")
print("Rough InP inputs:")
print(f"  layer width W: {width_nm:.0f} nm")
print(f"  ionization law A exp(-b/F): A = {law_A_per_cm:.1e} /cm")
print(f"  ionization law b: {law_b_MVcm:.1f} MV/cm")
print(f"  carrier speed v: {speed_cms:.1e} cm/s")
print(f"  field above breakdown: {100 * overfield:.1f} %")
print(f"Breakdown field: {field_b:.4f} MV/cm")
print(f"Breakdown voltage of the layer: {field_b * 0.1 * width_nm:.2f} V")
print(f"Applied field: {field:.4f} MV/cm")
print(f"alpha: {alpha:.4e} /cm")
print(f"alpha W: {gain:.5f}")
print(f"Transit time W/v: {transit_ps:.3f} ps")
print(f"phi = kW: {phi:.4f} rad")
print(f"Exact sW/v: {rate:.5f}")
print(f"Factor-3 law sW/v: {3 * excess:.5f}")
print(f"Read sW/v: {2 * excess:.5f}")
print(f"Exact growth rate: {rate * per_ns:.2f} /ns")
print(f"Factor-3 growth rate: {3 * excess * per_ns:.2f} /ns")
print(f"Read growth rate: {2 * excess * per_ns:.2f} /ns")
print(f"Exact e-folding time: {transit_ps / rate:.1f} ps")
print(f"Read e-folding time: {transit_ps / (2 * excess):.1f} ps")
print(f"Edge over mean of n+p: {r_edge:.5f}")
print(f"Threshold profile, plain count rate / excess: {plain_rate / excess:.4f}")
print(f"Threshold profile, weighted rate / excess: {weighted_rate / excess:.4f}")
print(f"Scaled rate after 3 transits: {rate_3:.5f}")
print(f"Scaled rate after 10 transits: {rate_10:.5f}")
print(f"Next mode, real part of sW/v: {next_rate.real:.3f}")
print("Neglected effects, growth rate relative to ideal (same threshold field):")
print(f"  coefficient ratio {coefficient_ratio:.1f}: {rate_coeff / rate:.3f}")
print(f"  hole/electron speed {speed_ratio:.1f}: {rate_speed / rate:.3f}")
print(f"  diffusion {diffusion_cm2s:.0f} cm2/s: {rate_diff / rate:.3f}")
print(f"  diffusion D/(vW): {diffusion:.4f}")
print(f"  dead space: {rate_ds / rate:.3f}")
print(f"  ionization threshold energy: {threshold_eV:.1f} eV")
print(f"  dead-space length: {dead_nm:.1f} nm")
print(f"Relative permittivity: {permittivity_rel:.1f}")
print(f"Current density, self-field = excess field: {j_swing * 1e-4:.2e} A/cm2")
print(f"Gap: {gap_eV:.1f} eV; reduced mass: {reduced_mass:.2f} m_e")
print(f"Tunnelling exponent: {exponent:.1f}")
print(f"Tunnelling current density: {j_tunnel * 1e-4:.1e} A/cm2")
print(f"Breakdown field rise: {100 * breakdown_per_K:.2f} %/K")
print(f"Warming that cancels the overvoltage: {warming:.0f} K")
print("ALL CHECKS PASSED")
```

Output:

```
Numerical slope of sW/v at threshold: 3.0000
Numerical second-order coefficient: -0.6000
Rough InP inputs:
  layer width W: 330 nm
  ionization law A exp(-b/F): A = 2.0e+06 /cm
  ionization law b: 2.3 MV/cm
  carrier speed v: 7.0e+06 cm/s
  field above breakdown: 1.0 %
Breakdown field: 0.5490 MV/cm
Breakdown voltage of the layer: 18.12 V
Applied field: 0.5545 MV/cm
alpha: 3.1586e+04 /cm
alpha W: 1.04235
Transit time W/v: 4.714 ps
phi = kW: 0.4968 rad
Exact sW/v: 0.12602
Factor-3 law sW/v: 0.12706
Read sW/v: 0.08471
Exact growth rate: 26.73 /ns
Factor-3 growth rate: 26.95 /ns
Read growth rate: 17.97 /ns
Exact e-folding time: 37.4 ps
Read e-folding time: 55.7 ps
Edge over mean of n+p: 0.97935
Threshold profile, plain count rate / excess: 2.0000
Threshold profile, weighted rate / excess: 3.0000
Scaled rate after 3 transits: 0.12601
Scaled rate after 10 transits: 0.12602
Next mode, real part of sW/v: -1.218
Neglected effects, growth rate relative to ideal (same threshold field):
  coefficient ratio 1.4: 1.002
  hole/electron speed 0.8: 0.889
  diffusion 10 cm2/s: 0.921
  diffusion D/(vW): 0.0433
  dead space: 0.785
  ionization threshold energy: 2.0 eV
  dead-space length: 36.4 nm
Relative permittivity: 12.5
Current density, self-field = excess field: 5.16e+03 A/cm2
Gap: 1.3 eV; reduced mass: 0.05 m_e
Tunnelling exponent: 34.0
Tunnelling current density: 4.8e-07 A/cm2
Breakdown field rise: 0.05 %/K
Warming that cancels the overvoltage: 20 K
ALL CHECKS PASSED
```
